# End state of a dimerised chain ending on its weaker bond: verification in Python

```python
"""
Result under test: a semi-infinite chain with alternating hoppings -v, -w,
whose end atom hangs on the weaker bond v < w, has one bound state. It lies
at the middle of the gap, lives on every second atom (sublattice A), and its
amplitude is multiplied by -v/w from one cell to the next.
Symbols: v, w = hopping strengths (eV); r = v/w; d = cell length (nm);
u = energy shift of the end atom; t2 = hopping within a sublattice;
U = on-site repulsion. All site energies are zero unless shifted.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge


def chain(bonds, t2=0.0, end_shift=0.0):
    """Hamiltonian of an open chain with the given list of bond strengths."""
    size = len(bonds) + 1
    h = -np.diag(bonds, 1) - t2 * np.eye(size, k=2)
    h = h + h.T
    h[0, 0] += end_shift
    return h


def end_state(h):
    """Eigenstate with the largest weight on the first atom."""
    energies, vectors = np.linalg.eigh(h)
    i = np.argmax(vectors[0] ** 2)
    return energies[i], vectors[:, i] * np.sign(vectors[0, i])


def bulk_bands(v, w, t2=0.0, points=2000):
    """Bands of the infinite chain from its 2 x 2 Bloch matrices."""
    ks = 2 * np.pi * np.arange(points) / points
    h = np.zeros((points, 2, 2), complex)
    h[:, 0, 0] = h[:, 1, 1] = -2 * t2 * np.cos(ks)
    h[:, 0, 1] = -v - w * np.exp(-1j * ks)
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return ks, np.linalg.eigvalsh(h)


def transfer(energy, v, w):
    """Matrix taking (b_previous, a) to (b, a_next), from the site equations."""
    step_b = np.array([[-w / v, -energy / v], [0.0, 1.0]])
    step_a = np.array([[1.0, 0.0], [-energy / w, -v / w]])
    return step_a @ step_b


def end_pole_weight(v, w, eta=1e-4):
    """Weight of a zero-energy pole at the end atom of the infinite half-chain."""
    z = 1j * eta
    g = 1 / z
    for _ in range(3000):
        g = 1 / (z - v**2 / (z - w**2 * g))
    return (z * g).real


def gap_states(bonds, half_gap):
    return int(np.sum(np.abs(np.linalg.eigvalsh(chain(bonds))) < 0.5 * half_gap))


# Inputs of the worked example (rough values)
v, w, d = 2.1, 2.9, 0.25
u, t2, U, temperature = 0.5, 0.1, 4.0, 300.0
changed_bond, short_cells = 2.5, 20
r = v / w
bonds = np.tile([v, w], 60)

# Bulk bands, gap and transfer matrix
ks, bands = bulk_bands(v, w)
lower_edge, upper_edge = bands[:, 0].max(), bands[:, 1].min()
gap = upper_edge - lower_edge
assert abs(gap - 2 * (w - v)) < 1e-9
assert abs(upper_edge + lower_edge) < 1e-9
formula = np.sqrt(np.maximum(v**2 + w**2 + 2 * v * w * np.cos(ks), 0))
assert np.allclose(bands[:, 1], formula, atol=1e-10)
for i in (150, 400, 777):
    eigenvalues = np.linalg.eigvals(transfer(bands[i, 1], v, w))
    expected = np.exp(1j * ks[i])
    assert np.min(np.abs(eigenvalues - expected)) < 1e-8
    assert np.min(np.abs(eigenvalues - np.conj(expected))) < 1e-8
for energy in (0.0, 0.3, 1.7, 6.0):
    matrix = transfer(energy, v, w)
    assert abs(np.linalg.det(matrix) - 1) < 1e-10
    assert abs(np.trace(matrix) - (energy**2 - v**2 - w**2) / (v * w)) < 1e-10

# End state from diagonalization, for several hopping ratios
for weak, strong in ((v, w), (0.5, 1.0), (0.9, 1.3)):
    ratio = weak / strong
    energy, vector = end_state(chain(np.tile([weak, strong], 60)))
    predicted = np.sqrt(1 - ratio**2) * (-ratio) ** np.arange(12)
    assert abs(energy) < 1e-10
    assert np.allclose(vector[0:24:2], predicted, atol=1e-8)
    assert np.max(np.abs(vector[1::2])) < 1e-8
    assert abs(end_pole_weight(weak, strong) - (1 - ratio**2)) < 1e-6
    assert abs(end_pole_weight(strong, weak)) < 1e-6

energy0, state = end_state(chain(bonds))
amplitudes = state[0:10:2]
measured_ratio = amplitudes[1] / amplitudes[0]
decay_length = d / np.log(w / v)
slope = np.polyfit(d * np.arange(12), np.log(np.abs(state[0:24:2])), 1)[0]
assert abs(-1 / slope - decay_length) < 1e-6
three_cells = np.sum(state[:6] ** 2)
assert abs(three_cells - (1 - r**6)) < 1e-8

# Atoms removed one at a time from the left; the right end stays strong
counts = [gap_states(bonds[m:], w - v) for m in range(4)]
assert counts == [1, 0, 1, 0]

# Shift of the end-atom energy
small = 1e-3
shift_slope = end_state(chain(bonds, end_shift=small))[0] / small
assert abs(shift_slope - (1 - r**2)) < 1e-5
energy_u = end_state(chain(bonds, end_shift=u))[0]

# Hopping within each sublattice
plus = end_state(chain(bonds, t2=small))[0]
minus = end_state(chain(bonds, t2=-small))[0]
assert abs((plus - minus) / (2 * small) - 2 * r) < 1e-4
energy_t2 = end_state(chain(bonds, t2=t2))[0]
_, bands_t2 = bulk_bands(v, w, t2)
centre_t2 = 0.5 * (bands_t2[:, 0].max() + bands_t2[:, 1].min())
assert abs(centre_t2 - 2 * t2) < 1e-9

# Finite chain with two weak ends
short = np.linalg.eigvalsh(chain(np.tile([v, w], short_cells)[:-1]))
splitting = short[short_cells] - short[short_cells - 1]
splitting_formula = 2 * w * (1 - r**2) * r**short_cells
# the formula leaves out relative terms of order cells * r**(2 * cells)
assert abs(splitting / splitting_formula - 1) < 1e-3

# Changed first bond
altered = bonds.copy()
altered[0] = changed_bond
energy_bond, state_bond = end_state(chain(altered))
first_ratio = state_bond[2] / state_bond[0]
next_ratio = state_bond[4] / state_bond[2]
assert abs(energy_bond) < 1e-10
assert abs(first_ratio + changed_bond / w) < 1e-8
assert abs(next_ratio + r) < 1e-8

# Repulsion to first order, and temperature
fourth_moment = np.sum(state**4)
assert abs(fourth_moment - (1 - r**2) / (1 + r**2)) < 1e-8
repulsion = U * fourth_moment
kt = k_boltzmann * temperature / e_charge

# Freed bond pattern: quadratic bond energy making the bulk pattern stationary
root = bands[:, 1]
force_w = 2 * np.mean((w + v * np.cos(ks)) / root)
force_v = 2 * np.mean((v + w * np.cos(ks)) / root)
mean_t, delta = 0.5 * (v + w), 0.5 * (w - v)
stiffness = (force_w - force_v) / (w - v)
mean_force = 0.5 * (force_w + force_v)


def total_energy(pattern):
    levels = np.linalg.eigvalsh(chain(pattern))
    change = pattern - mean_t
    elastic = np.sum(mean_force * change + 0.5 * stiffness * change**2)
    return 2 * np.sum(levels[: len(pattern) // 2]) + elastic


number = np.arange(1, 101)
sign = (-1.0) ** number
frozen = total_energy(mean_t + delta * sign)
widths = np.arange(1.0, 16.0, 0.5)
kinks = [total_energy(mean_t + delta * sign * np.tanh((number - 50.5) / s))
         for s in widths]
best = int(np.argmin(kinks))
kink_gain = frozen - kinks[best]
assert 0 < best < len(widths) - 1
assert kink_gain > 0

print(f"weak hopping v = {v:.2f} eV")
print(f"strong hopping w = {w:.2f} eV")
print(f"cell length d = {d:.2f} nm")
print(f"bulk gap = {gap:.3f} eV")
print(f"half gap = {gap / 2:.3f} eV")
print(f"end-state energy below 1e-10 eV: {abs(energy0) < 1e-10}")
print(f"v/w = {r:.4f}")
print(f"amplitude ratio per cell, diagonalized = {measured_ratio:.4f}")
print(f"density ratio per cell = {measured_ratio**2:.4f}")
print("amplitudes on A_1..A_5 =", " ".join(f"{a:.4f}" for a in amplitudes))
print(f"weight on end atom = {state[0]**2:.4f}")
print(f"same from half-chain Green function = {end_pole_weight(v, w):.4f}")
print(f"weight in first three cells = {three_cells:.4f}")
print(f"amplitude decay length = {decay_length:.3f} nm")
print(f"density decay length = {decay_length / 2:.3f} nm")
print("gap states after removing 0,1,2,3 atoms =", *counts)
print(f"end-atom shift u = {u:.2f} eV")
print(f"level with u, diagonalized = {energy_u:.4f} eV")
print(f"level with u, first order = {u * (1 - r**2):.4f} eV")
print(f"second-neighbour hopping t2 = {t2:.2f} eV")
print(f"level with t2, diagonalized = {energy_t2:.4f} eV")
print(f"level with t2, first order = {2 * t2 * r:.4f} eV")
print(f"gap centre with t2 = {centre_t2:.4f} eV")
print(f"level minus gap centre with t2 = {energy_t2 - centre_t2:.4f} eV")
print(f"finite chain: {short_cells} cells, {short_cells * d:.2f} nm")
print(f"splitting, diagonalized = {1000 * splitting:.3f} meV")
print(f"splitting, formula = {1000 * splitting_formula:.3f} meV")
print(f"changed first bond = {changed_bond:.2f} eV")
print(f"its first and next ratios = {first_ratio:.4f} {next_ratio:.4f}")
print(f"repulsion U = {U:.2f} eV")
print(f"sum of fourth powers of amplitudes = {fourth_moment:.4f}")
print(f"double-occupation cost, first order = {repulsion:.3f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kt:.4f} eV")
print(f"half gap / kT = {gap / 2 / kt:.1f}")
print(f"bond-energy stiffness = {stiffness:.4f} 1/eV")
print(f"best trial kink half-width = {widths[best]:.1f} bonds")
print(f"energy gained by mid-chain kink = {kink_gain:.3f} eV")
print("tests ok")
```

It prints:

```
weak hopping v = 2.10 eV
strong hopping w = 2.90 eV
cell length d = 0.25 nm
bulk gap = 1.600 eV
half gap = 0.800 eV
end-state energy below 1e-10 eV: True
v/w = 0.7241
amplitude ratio per cell, diagonalized = -0.7241
density ratio per cell = 0.5244
amplitudes on A_1..A_5 = 0.6897 -0.4994 0.3616 -0.2619 0.1896
weight on end atom = 0.4756
same from half-chain Green function = 0.4756
weight in first three cells = 0.8558
amplitude decay length = 0.775 nm
density decay length = 0.387 nm
gap states after removing 0,1,2,3 atoms = 1 0 1 0
end-atom shift u = 0.50 eV
level with u, diagonalized = 0.2341 eV
level with u, first order = 0.2378 eV
second-neighbour hopping t2 = 0.10 eV
level with t2, diagonalized = 0.1448 eV
level with t2, first order = 0.1448 eV
gap centre with t2 = 0.2000 eV
level minus gap centre with t2 = -0.0552 eV
finite chain: 20 cells, 5.00 nm
splitting, diagonalized = 4.336 meV
splitting, formula = 4.336 meV
changed first bond = 2.50 eV
its first and next ratios = -0.8621 -0.7241
repulsion U = 4.00 eV
sum of fourth powers of amplitudes = 0.3120
double-occupation cost, first order = 1.248 eV
temperature = 300 K, kT = 0.0259 eV
half gap / kT = 30.9
bond-energy stiffness = 1.1489 1/eV
best trial kink half-width = 6.5 bonds
energy gained by mid-chain kink = 0.648 eV
tests ok
```
